# Anti-Bragg Specular Intensity During Random Deposition

## The exercise

Atoms are deposited on a flat crystal. Each atom arrives at a random place, independently of the others, and stays on top of the column it hits. No atom moves to another layer. The coverage $\theta$ is the total deposited dose in monolayers (ML), that is, the mean number of atoms per column; it may exceed 1.

X-rays are reflected specularly from the growing surface. The momentum transfer $q$ is normal to the surface, $d$ is the height of one layer, and $\phi=qd$ is the phase difference between neighbouring layers. The anti-Bragg condition is $\phi=\pi$, where neighbouring layers scatter in antiphase.

Assume single (kinematic) scattering, equal layer spacings, the same scattering strength for film and substrate layers, and very many columns in the coherently illuminated area.

**(a)** Find the fraction $p_n(\theta)$ of columns with height $n$, and its mean and variance.

**(b)** Find the amplitude scattered by one column of height $h$, including the substrate below it.

**(c)** Find the specular intensity $I(\theta)$ relative to its value $I_0$ for the flat surface, for general $\phi$. Show that at the anti-Bragg point $I/I_0=e^{-4\theta}$.

**(d)** What changes if only $N$ columns scatter coherently?

**(e)** Apply the result to low-temperature growth on GaAs(001) at 0.1 ML/s and 473 K, observed with 10 keV X-rays. Take a lattice constant of 0.565 nm. Find the angle of incidence, the intensity and roughness after 5 s, and the time at which 1% of the intensity remains. Which neglected effect matters most?

## Hints

1. For (a), ask how a column can enter or leave the class of height $n$ during a small dose $d\theta$. Multiplying $p_n$ by $e^\theta$ simplifies the equations.
2. For (b), count layers downwards from the top of the column. A little absorption makes the infinite sum converge.
3. For (c), in specular reflection the lateral positions of the columns add no phase. Average amplitudes first and square afterwards.
4. For (d), separate the terms in which a column is paired with itself from the terms that pair different columns.
5. For (e), ask which assumption cooling can secure and which it cannot.

## Solution

### (a) Column heights

During a dose $d\theta$ each column receives an atom with probability $d\theta$, whatever its height. Columns of height $n-1$ that are hit enter class $n$, and columns of height $n$ that are hit leave it:

$$p_n(\theta+d\theta)=p_n(\theta)(1-d\theta)+p_{n-1}(\theta)\,d\theta .$$

Hence

$$\frac{dp_n}{d\theta}=p_{n-1}-p_n,\qquad p_{-1}=0,\qquad p_0(0)=1,$$

with all other $p_n(0)=0$. Put $g_n=e^{\theta}p_n$. Then

$$\frac{dg_n}{d\theta}=e^\theta p_n+e^\theta(p_{n-1}-p_n)=g_{n-1}.$$

For $n=0$ the right side vanishes, so $g_0=1$. Integrating from zero gives $g_1=\theta$, $g_2=\theta^2/2$, and in general $g_n=\theta^n/n!$, because the integral of $\theta^{n-1}/(n-1)!$ is $\theta^n/n!$. Therefore

$$p_n=e^{-\theta}\frac{\theta^n}{n!},$$

which is the Poisson distribution. Its mean is

$$\langle h\rangle=e^{-\theta}\sum_{n\ge1}\frac{\theta^n}{(n-1)!}=e^{-\theta}\,\theta e^{\theta}=\theta .$$

In the same way $\langle h(h-1)\rangle=\theta^2$, so the variance is $\theta^2+\theta-\theta^2=\theta$. The rms roughness is $d\sqrt\theta$ and grows without limit in this model.

### (b) One column

Number the layers by $m$, with $m=0$ the top layer of the original surface. Let each layer scatter with amplitude $f$, and let a small $\varepsilon>0$ describe the weakening with depth. A column of height $h$ contains all layers $m\le h$. With $m=h-j$,

$$a_h=f\sum_{m=-\infty}^{h}e^{(i\phi+\varepsilon)m}
=f\,e^{(i\phi+\varepsilon)h}\sum_{j=0}^{\infty}e^{-(i\phi+\varepsilon)j}
=\frac{f\,e^{(i\phi+\varepsilon)h}}{1-e^{-(i\phi+\varepsilon)}} .$$

Away from a Bragg peak the limit $\varepsilon\to0$ is finite:

$$a_h=\frac{f\,e^{i\phi h}}{1-e^{-i\phi}} .$$

The denominator is the same for every column. At $\phi=\pi$ it equals 2, and $a_h=\tfrac12 f(-1)^h$. The infinite crystal below contributes half a layer's amplitude, and each added atom reverses its sign.

### (c) The intensity

The amplitudes of all columns add without lateral phases. For very many columns the sum is proportional to the average

$$A=\sum_{n=0}^{\infty}p_n e^{i\phi n}
=e^{-\theta}\sum_{n=0}^{\infty}\frac{(\theta e^{i\phi})^n}{n!}
=\exp\!\left[\theta\,(e^{i\phi}-1)\right].$$

A flat surface has $A=1$, so the common factors cancel in $I/I_0=|A|^2$. The modulus depends on the real part of the exponent, $\theta(\cos\phi-1)$, and squaring doubles it:

$$\frac{I}{I_0}=\exp\!\left[-2\theta(1-\cos\phi)\right].$$

At the anti-Bragg point $\cos\phi=-1$, hence

$$\boxed{\frac{I}{I_0}=e^{-4\theta}}$$

As a Bragg peak is approached at a fixed dose, $\phi\to2\pi$, the exponent tends to zero: the layers scatter more and more nearly in phase, and the reflection becomes insensitive to the roughness. At the peak itself the limit $\varepsilon\to0$ in (b) is no longer allowed.

A second route shows where the 4 comes from. At $\phi=\pi$ each column carries a sign $s=(-1)^h$, and $A$ is the mean sign. An arriving atom turns $s$ into $-s$, a change of $-2s$. If $\bar s$ is the mean sign of the columns on which atoms come to rest, just before they do so, then

$$\frac{dA}{d\theta}=-2\bar s .$$

This balance holds when single atoms settle on top of columns and do not move again after coming to rest. In random deposition the columns hit are a fair sample of all columns, so $\bar s=A$ and $A=e^{-2\theta}$. One factor of 2 comes from the reversal of sign, the other from squaring the amplitude.

### (d) A finite number of columns

At $\phi=\pi$, with independent signs $s_j$,

$$\left\langle\Big|\frac1N\sum_j s_j\Big|^2\right\rangle
=\frac{1}{N^2}\left[N+N(N-1)A^2\right]
=A^2+\frac{1-A^2}{N}.$$

The $N$ self-terms give $s_j^2=1$, and the $N(N-1)$ pairs of different columns give $A^2=e^{-4\theta}$. The pure exponential therefore needs $N\gg e^{4\theta}-1$, a condition that becomes stricter as the dose grows. For 100 columns at 2 ML the formula gives about 31 times $e^{-4\theta}$. For 5 columns at 0.4 ML the formula gives 0.3615, and a simulation gives 0.3614.

The extra term is diffuse scattering. For lateral momentum transfer $\mathbf K$ and column positions $\mathbf r_j$, the same separation gives

$$\Big\langle\Big|\sum_j s_je^{i\mathbf K\cdot\mathbf r_j}\Big|^2\Big\rangle
=N(1-A^2)+A^2\Big|\sum_j e^{i\mathbf K\cdot\mathbf r_j}\Big|^2 .$$

The second term is the sharp specular peak. The first does not depend on $\mathbf K$, because uncorrelated columns have no lateral length scale. At 0.4 ML its value per column is 0.798. Atoms dropped at random in a simulation gave 0.796 both near the specular direction and far from it.

### (e) Growth on GaAs(001)

One layer is a Ga–As bilayer, so $d=0.565/2=0.2825$ nm, and each "atom" of the model stands for a Ga–As pair. The anti-Bragg point is at $q=\pi/d=11.12$ nm$^{-1}$. The wavelength is $\lambda=0.1240$ nm, and $q=4\pi\sin\alpha/\lambda$ for a grazing angle $\alpha$. Thus

$$\sin\alpha=\frac{\lambda}{4d}=\frac{0.1240}{4\times0.2825}=0.110,\qquad \alpha=6.30^\circ .$$

With $\theta=Ft$ and $F=0.1$ ML/s, the intensity falls by a factor $e$ in $1/(4F)=2.5$ s. After 5 s the dose is 0.5 ML, and

$$\frac{I}{I_0}=e^{-2}=0.135,\qquad d\sqrt\theta=0.2825\sqrt{0.5}=0.200\ \text{nm}.$$

One per cent remains at $\theta=\tfrac14\ln100=1.15$ ML, after 11.5 s.

**Thermal motion.** With a rough hopping barrier $E=1.6$ eV and a rough attempt rate $\nu=10^{13}$ s$^{-1}$, an atom makes $(\nu/F)e^{-E/k_BT}$ hops while one monolayer is deposited. This is $9\times10^{-4}$ at 473 K and $3\times10^4$ at 850 K. It equals one at

$$T=\frac{E}{k_B\ln(\nu/F)}\approx580\ \text{K}.$$

Within this estimate cooling to 473 K suppresses thermal hopping. The crossover temperature is proportional to the assumed barrier, so it is a guide and not a sharp boundary. The conclusion is sensitive to this input: with a barrier of 1.3 eV an atom would already make about one hop per monolayer at 473 K, and stronger cooling would be needed.

**Sliding on arrival.** An atom that lands beside a lower column may slide down before it settles, and cooling need not prevent this. In a simulation on a square lattice, each arriving atom moved with probability $P$ to the lowest of its four neighbouring columns, if that was lower than the column it hit.

| $P$ | $I/I_0$ at 0.5 ML | $I/I_0$ at 1 ML |
|---|---|---|
| 0 | 0.137 | 0.018 |
| 0.1 | 0.117 | 0.006 |
| 1 | 0.0004 | 0.20 |

A sliding probability of 0.1 lowers the intensity by about 14% at 0.5 ML and by a factor of nearly 3 at 1 ML, relative to the exact $e^{-4\theta}$; the last digit of each table entry carries statistical noise. The balance $dA/d\theta=-2\bar s$ explains the early loss. At low coverage sliding mainly replaces landings on columns of height 1, with $s=-1$, by landings on columns of height 0, with $s=+1$. This raises $\bar s$, and $A$ falls faster. For $P=1$ the amplitude is $+0.02$ at 0.5 ML and $-0.45$ at 1 ML. It has passed through zero, and the intensity recovers: the growth has become partly layer by layer.

**Detector background.** A detector open by $\delta=0.1^\circ$ in both directions accepts the lateral area $(k\sin\alpha\,\delta)(k\delta)$, where $k=2\pi/\lambda$. The surface Brillouin zone has area $4\pi^2\sigma$, with $\sigma=2/(0.565\ \text{nm})^2=6.265$ nm$^{-2}$ columns per area. Using $k\sin\alpha=q/2$, the accepted fraction is

$$\eta=\frac{q\,\delta^2}{4\pi\lambda\sigma}=3.5\times10^{-6}.$$

Integrated over the zone, the flat surface's specular peak and a diffuse level of 1 per column have equal weight. The diffuse signal from the roughness is therefore $\eta(1-e^{-4\theta})I_0$. It equals the specular signal at $\theta=\tfrac14\ln(1+1/\eta)=3.1$ ML. This counts the roughness alone. In a real crystal about $10^4$ bilayers within the absorption depth also send Compton and thermal diffuse scattering into the same opening. A rough estimate puts this constant background at a few hundred times the roughness term, of order $10^{-3}I_0$. It is then a few per cent of the signal at 1 ML, and unless it is subtracted the detected signal levels off already near 2 ML.

**Small corrections.** If $\phi=\pi+x$ with small $x$, then $2(1-\cos\phi)\approx4-x^2$, so errors in phase enter quadratically. A value of $q$ that is 2% too large changes the decay exponent from 4 to 3.996 per ML, and refraction changes it to 3.99999. For a rough attenuation length of 50 µm, a beam that crosses one layer on its way in and out loses about $10^{-4}$ of its intensity, which is small enough for the limit $\varepsilon\to0$ in (b). The estimated reflectivity of the flat surface is $2\times10^{-7}$, which supports the single-scattering assumption. Of the effects sized here for growth at 473 K up to 1 ML, sliding is the largest, even at $P=0.1$, provided the hopping barrier is close to the assumed 1.6 eV.

**The real case.** A temperature near 473 K belongs to low-temperature molecular-beam growth of GaAs. Device layers are usually grown much hotter, by chemical vapour deposition as well as from beams, and often faster than 0.1 ML/s. There the ban on interlayer transport fails. If transport completed each layer before the next began, $I/I_0$ at 1 ML would be 1 instead of 0.018. Even in the cold, a Ga atom on this surface bonds to more than one As atom below it, so real columns are not independent. The values of $P$ above are model choices, not properties of GaAs. Changes of surface reconstruction and of composition are also left out. The exponential is thus a reference for growth without transport, not a prediction for a particular GaAs film.

## Variation 1: perfect layer-by-layer growth

*Each layer is completed before the next begins. Find the anti-Bragg intensity in the first layer. Can the initial slope distinguish this growth from random deposition?*

For $0\le\theta\le1$ a fraction $\theta$ of the columns has height 1 and the rest has height 0. The mean sign is $A=(1-\theta)-\theta=1-2\theta$, and

$$\frac{I}{I_0}=(1-2\theta)^2=1-4\theta+4\theta^2 .$$

Random deposition gives $e^{-4\theta}=1-4\theta+8\theta^2-\dots$, with the same slope, $-4$ per ML. The balance in (c) shows why: the first atoms on a flat surface all settle on columns with $s=+1$, so $dA/d\theta=-2$ whatever happens later. The slope cannot distinguish the two cases, but the later course can:

| $\theta$ (ML) | random | layer by layer |
|---|---|---|
| 0.25 | 0.368 | 0.250 |
| 0.5 | 0.135 | 0 |
| 1 | 0.018 | 1 |
| 2 | 0.0003 | 1 |

At half coverage the layered surface has equal areas in antiphase and its specular reflection vanishes, although its roughness is bounded. A low anti-Bragg intensity by itself does not show that a surface is very rough.

## Variation 2: continuous Gaussian heights

*Replace the Poisson heights by a continuous Gaussian distribution with the same variance $\theta$, in units of $d^2$. What intensity results, and when may it be used?*

The mean height contributes a phase that drops out of the modulus, so let $x$ be the deviation from the mean. Completing the square,

$$-\frac{x^2}{2\theta}+i\phi x=-\frac{(x-i\phi\theta)^2}{2\theta}-\frac{\phi^2\theta}{2}.$$

The remaining Gaussian integrates to 1 after normalization. Hence $|A|=e^{-\phi^2\theta/2}$ and

$$\frac{I}{I_0}=e^{-\phi^2\theta}.$$

For discrete heights the exponent is $2\theta(1-\cos\phi)=\theta(\phi^2-\phi^4/12+\dots)$. The two results agree when $\theta\phi^4/12$ is small. At $\phi=\pi$ the Gaussian exponent is $\pi^2\theta\approx9.87\,\theta$ instead of $4\theta$. At 0.5 ML it gives 0.0072 instead of 0.135, too small by a factor of about 19.

A larger dose does not cure this. The envelope of the Poisson distribution then approaches a Gaussian, but the heights remain whole numbers of layers, and the ratio of the exponents stays $\pi^2/4$. If the Gaussian formula were used to extract the roughness from an anti-Bragg signal $e^{-4\theta}$, it would return a variance $4\theta/\pi^2$. The rms roughness would be too small by the factor $2/\pi\approx0.64$: after 5 s in the GaAs example, 0.13 nm instead of 0.20 nm.

The numerical output below lists most of the values used here; its initial slopes are taken over a small finite dose, so they can differ slightly from $-4$.

## Calculated quantities

```
initial slope, random growth: -3.99 per ML
initial slope, layer by layer: -4.00 per ML
I/I0 at anti-Bragg: random | layer by layer | Gaussian heights
  theta 0.25 ML: 0.36786 | 0.250 | 8.48e-02
  theta 0.50 ML: 0.13532 | 0.000 | 7.19e-03
  theta 1.00 ML: 0.01831 | 1.000 | 5.17e-05
  theta 2.00 ML: 0.00034 | 1.000 | 2.68e-09
5 columns, 0.4 ML: simulated 0.3614, law 0.3615
diffuse level per column, 0.4 ML, near specular: 0.796
diffuse level per column, 0.4 ML, far away: 0.796
diffuse level per column, 0.4 ML, law: 0.798
input lattice constant: 0.565 nm
input growth rate: 0.10 ML/s
input temperature: 473 K
input photon energy: 10.0 keV
input growth time: 5.0 s
layer height d: 0.2825 nm
site density: 6.265e+14 1/cm^2
X-ray wavelength: 0.1240 nm
anti-Bragg q: 11.12 1/nm
grazing angle: 6.30 degrees
1/e decay time of intensity: 2.50 s
dose after growth time: 0.50 ML
I/I0 after growth time: 0.1353
rms roughness after growth time: 0.200 nm
dose for I/I0 = 0.01: 1.151 ML
time for I/I0 = 0.01: 11.5 s
input hop barrier: 1.6 eV
input attempt rate: 1e+13 1/s
hops per ML time at 473 K: 9.0e-04
hops per ML time at 850 K: 3.3e+04
temperature for one hop per ML time: 576 K
sliding probability: mean sign A and A^2 at 0.5 ML | at 1 ML
  0.0: +0.370, 0.1366 | +0.135, 0.0182
  0.1: +0.341, 0.1165 | +0.080, 0.0064
  1.0: +0.021, 0.0004 | -0.448, 0.2005
statistical error of A, about: 0.002
input detector opening: 0.1 degrees each way
fraction of surface zone accepted: 3.5e-06
diffuse signal / I0 after growth time: 3.0e-06
dose where diffuse equals specular: 3.14 ML
refraction: index decrement 9.8e-06
decay exponent per ML with refraction: 3.99999
decay exponent per ML with q 2% too large: 3.9961
input attenuation length: 50 um
intensity absorbed per ML of film: 1.0e-04
flat-surface reflectivity, rough: 2.0e-07
```
